# Unbiased stochastic traces and densities with a PAW overlap matrix: test program

```python
"""Stochastic traces and densities for the generalized problem H c = E S c.

Result under test: with white noise chi, chi.f(S^-1 H)chi is an unbiased trace,
but orbitals sqrt(f)(S^-1 H) B chi reproduce the density matrix
P = sum_i f_i c_i c_i^T only if the noise covariance B B^T equals S^-1,
for example B = S^(-1/2).  With B = 1 the density matrix has the bias
S^(-1/2) g (S-1) g S^(-1/2), g = sqrt(f)(S^(-1/2) H S^(-1/2)).
H: Hamiltonian, S: overlap, f: Fermi function, c_i: S-orthonormal states.
Hartree atomic units, spinless electrons, real matrices.
"""
from itertools import product
import numpy as np
from numpy.polynomial import chebyshev
from scipy.linalg import eigh, cholesky
from scipy.optimize import brentq
from scipy.special import expit

rng = np.random.default_rng(2718)


def symmetric_function(matrix, function):
    values, vectors = np.linalg.eigh(matrix)
    return (vectors * function(values)) @ vectors.T


def quadratic_variance(matrix, fourth):
    """Variance of chi.A chi for iid entries, unit variance, given 4th moment."""
    sym = (matrix + matrix.T) / 2
    return 2 * np.sum(sym**2) + (fourth - 3) * np.sum(np.diag(matrix)**2)


def orbital_variance(rows, fourth):
    """Variance of (row.chi)^2 for every row."""
    return 2 * np.sum(rows**2, axis=1)**2 + (fourth - 3) * np.sum(rows**4, axis=1)


def one_sided_variance(P, fourth):
    """Variance of (P chi)_r chi_r for every r."""
    return np.diag(P @ P) + (fourth - 2) * np.diag(P)**2


def overlap_power(projectors, q, power):
    """Return x -> S^power x for S = 1 + p diag(q) p^T, using small matrices."""
    gram = projectors.T @ projectors
    root = symmetric_function(gram, np.sqrt)
    U = projectors @ np.linalg.inv(root)
    small = symmetric_function(root @ np.diag(q) @ root,
                               lambda w: (1 + w)**power - 1)
    return lambda x: x + U @ (small @ (U.T @ x))


# ---------- exact averages on a small dense pencil ----------
n = 7
A = rng.normal(size=(n, n))
S = np.eye(n) + A @ A.T / n
A = rng.normal(size=(n, n))
H = (A + A.T) / 2
E, C = eigh(H, S)
fermi = expit(-E / 1.0)
P = (C * fermi) @ C.T
values, V = np.linalg.eig(np.linalg.solve(S, H))
Vinv = np.linalg.inv(V)
F_plain = ((V * expit(-values.real)) @ Vinv).real
G = ((V * np.sqrt(expit(-values.real))) @ Vinv).real
S_inv_half = symmetric_function(S, lambda s: s**-0.5)
H_bar = S_inv_half @ H @ S_inv_half
F_bar = symmetric_function(H_bar, lambda e: expit(-e))
g_bar = symmetric_function(H_bar, lambda e: np.sqrt(expit(-e)))
bias = S_inv_half @ g_bar @ (S - np.eye(n)) @ g_bar @ S_inv_half
exact_gap = 0.0


def check(measured, expected):
    global exact_gap
    gap = np.max(np.abs(np.asarray(measured) - expected))
    exact_gap = max(exact_gap, gap / max(1.0, np.max(np.abs(expected))))
    assert np.allclose(measured, expected, rtol=1e-8, atol=1e-9)


r3 = np.sqrt(3.0)
rules = (((-1.0, 1.0), (0.5, 0.5), 1),
         ((-r3, 0.0, r3), (1 / 6, 2 / 3, 1 / 6), 3))  # Gaussian moments to 4th
for points, probabilities, fourth in rules:
    chi = np.array(list(product(points, repeat=n))).T
    weight = np.prod(np.array(list(product(probabilities, repeat=n))), axis=1)

    def moments(samples):
        mean = samples @ weight
        return mean, (samples - np.expand_dims(mean, -1))**2 @ weight

    for operator in (F_plain, F_bar):
        mean, var = moments(np.sum(chi * (operator @ chi), axis=0))
        check(mean, fermi.sum())
        check(var, quadratic_variance(operator, fourth))
    mean, var = moments((G @ (S_inv_half @ chi))**2)
    check(mean, np.diag(P))
    check(var, orbital_variance(S_inv_half @ g_bar, fourth))
    mean, var = moments((G @ chi)**2)
    check(mean, np.diag(P + bias))
    check(var, orbital_variance(G, fourth))
    mean, var = moments((P @ chi) * chi)
    check(mean, np.diag(P))
    check(var, one_sided_variance(P, fourth))


def mean_matrix(operator, factor):
    orbitals = operator @ factor @ chi
    return (orbitals * weight) @ orbitals.T


# Any factor of S^-1 works; Cholesky S = L L^T gives B = L^-T.
L = cholesky(S, lower=True)
check(mean_matrix(G, np.linalg.inv(L).T), P)
# A projector leaves the unoccupied block of the covariance free.
step = (np.arange(n) < 3).astype(float)
projector = (C * step) @ C.T @ S
loose = C * np.sqrt(np.where(step > 0, 1.0, 3.0))
check(mean_matrix(projector, loose), (C * step) @ C.T)
assert np.max(np.abs(mean_matrix(G, loose) - P)) > 1e-2
# Correct grid density alone does not fix the covariance or the PAW charge.
K = np.sign(S) - np.diag(np.diag(np.sign(S)))
K *= 0.5 * np.linalg.eigvalsh(P)[0] / np.linalg.norm(K, 2)
G_inv = np.linalg.inv(G)
covariance = np.linalg.inv(S) + G_inv @ K @ G_inv.T
covariance = (covariance + covariance.T) / 2
other = mean_matrix(G, cholesky(covariance, lower=True))
check(np.diag(other), np.diag(P))
charge_shift_small = np.trace(S @ other) - fermi.sum()
assert charge_shift_small > 1e-5

# Low-rank powers for deliberately nonorthogonal projectors.
p_test = rng.normal(size=(12, 3)) / 4
q_test = np.array([0.8, -0.2, 0.5])
S_test = np.eye(12) + (p_test * q_test) @ p_test.T
assert np.linalg.eigvalsh(S_test)[0] > 0
for power in (-0.5, -1.0):
    dense = symmetric_function(S_test, lambda s: s**power)
    assert np.allclose(overlap_power(p_test, q_test, power)(np.eye(12)), dense,
                       atol=1e-10)

# ---------- ring model with PAW-like overlap ----------
N, dx, n_atoms, kT, electrons = 96, 0.5, 8, 0.05, 8.0
depth, width, radius = 1.0, 1.2, 2.0
q_pair, d_pair = (0.8, -0.3), (0.2, -0.1)
length = N * dx
x = dx * np.arange(N)
k = np.arange(n_atoms)
atoms = length / n_atoms * (k + 0.5) + 0.4 * np.cos(2 * k)
potential = np.zeros(N)
columns = []
for position in atoms:
    d = (x - position + length / 2) % length - length / 2
    potential -= depth * np.exp(-(d / width)**2)
    t = d / radius
    bump = np.where(np.abs(t) < 1, (1 - t**2)**2, 0.0)
    for shape in (bump, bump * t):
        columns.append(shape / np.linalg.norm(shape))
p = np.array(columns).T
q, d_coupling = np.tile(q_pair, n_atoms), np.tile(d_pair, n_atoms)
one = np.eye(N)
kinetic = (2 * one - np.roll(one, 1, 0) - np.roll(one, -1, 0)) / (2 * dx**2)
H = kinetic + np.diag(potential) + (p * d_coupling) @ p.T
S = one + (p * q) @ p.T
s_values = np.linalg.eigvalsh(S)
assert s_values[0] > 0
E, C = eigh(H, S)
mu = brentq(lambda m: expit((m - E) / kT).sum() - electrons, E[0], E[40])
occupation = expit((mu - E) / kT)


def root_fermi(energy):
    return np.sqrt(expit((mu - energy) / kT))


P = (C * occupation) @ C.T
exact = np.diag(P)
F_plain = (C * occupation) @ C.T @ S
G = (C * root_fermi(E)) @ C.T @ S
S_inv_half = symmetric_function(S, lambda s: s**-0.5)
apply_inv_half = overlap_power(p, q, -0.5)
apply_inv = overlap_power(p, q, -1.0)
assert np.allclose(apply_inv_half(one), S_inv_half, atol=1e-10)
H_bar = S_inv_half @ H @ S_inv_half
H_bar = (H_bar + H_bar.T) / 2
F_bar = symmetric_function(H_bar, lambda e: expit((mu - e) / kT))
g_bar = symmetric_function(H_bar, root_fermi)
good_rows = S_inv_half @ g_bar
bias_matrix = good_rows @ (S - one) @ good_rows.T
bias = np.diag(bias_matrix)
naive_exact = exact + bias

samples = 40000
chi = rng.normal(size=(N, samples))
trace_stats = []
for operator in (F_plain, F_bar):
    estimates = np.sum(chi * (operator @ chi), axis=0)
    sigma = np.sqrt(quadratic_variance(operator, 3))
    assert abs(estimates.mean() - electrons) < 5 * sigma / np.sqrt(samples)
    assert abs(estimates.std() / sigma - 1) < 0.04  # finite-sample spread
    trace_stats.append((estimates.mean(), estimates.std(), sigma,
                        np.sqrt(quadratic_variance(operator, 1))))
assert trace_stats[0][2] > trace_stats[1][2]
assert np.isclose(trace_stats[1][2]**2, 2 * np.sum(occupation**2))

good = G @ apply_inv_half(chi)
naive = G @ chi
for orbitals, target in ((good, exact), (naive, naive_exact)):
    z = ((orbitals**2).mean(1) - target) / (np.sqrt(2 / samples) * target)
    assert np.max(np.abs(z)) < 5.5
    ratio = (orbitals**2).var(1) / (2 * target**2)
    assert np.max(np.abs(ratio - 1)) < 0.2  # heavy-tailed squared Gaussians
charges = [np.sum(o * (S @ o), axis=0) for o in (good, naive)]
naive_charge = np.sum(occupation * np.sum((S @ C)**2, axis=0))
naive_sigma = np.sqrt(quadratic_variance(G.T @ S @ G, 3))
assert abs(charges[0].mean() - electrons) < 5 * trace_stats[1][2] / samples**0.5
assert abs(charges[1].mean() - naive_charge) < 5 * naive_sigma / samples**0.5
assert abs(naive_charge - electrons) > 20 * naive_sigma / samples**0.5
p0 = p[:, 0]
occ_exact = p0 @ P @ p0
occ_naive = occ_exact + p0 @ bias_matrix @ p0
occ_samples = [((p0 @ o)**2).mean() for o in (good, naive)]
for measured, target in zip(occ_samples, (occ_exact, occ_naive)):
    assert abs(measured / target - 1) < 5 * np.sqrt(2 / samples)

rms_table = []
for M in (20, 200, 2000):
    row = [M]
    for orbitals, target, offset in ((good, exact, 0 * bias),
                                     (naive, naive_exact, bias)):
        batches = (orbitals**2).reshape(N, samples // M, M).mean(2)
        measured = np.sqrt(np.mean((batches - exact[:, None])**2)) / dx
        predicted = np.sqrt(np.mean(offset**2 + 2 * target**2 / M)) / dx
        assert abs(measured / predicted - 1) < 0.25  # few batches at large M
        row += [measured, predicted]
    rms_table.append(row)
crossover = 2 * np.sum(naive_exact**2) / np.sum(bias**2)

signs = np.where(chi > 0, 1.0, -1.0)
norm = np.sum(exact**2)
sign_good = (good_rows @ signs)**2
sign_side = (P @ signs) * signs
variance_good = orbital_variance(good_rows, 1).sum() / norm
variance_side = one_sided_variance(P, 1).sum() / norm
variance_side_gauss = one_sided_variance(P, 3).sum() / norm
measured_good = sign_good.var(1).sum() / norm
measured_side = sign_side.var(1).sum() / norm
assert abs(measured_good / variance_good - 1) < 0.05
assert abs(measured_side / variance_side - 1) < 0.05
negative = np.mean(sign_side < 0)
assert negative > 0

# ---------- Chebyshev filter using only H, S^-1 and S^(-1/2) products ----------
margin = 0.01 * (E[-1] - E[0])
center = (E[-1] + E[0]) / 2
half = (E[-1] - E[0]) / 2 + margin
grid = np.cos(np.linspace(0, np.pi, 8001))
cheb_errors = []
for order in (60, 120):
    coefficients = chebyshev.chebinterpolate(
        lambda y: root_fermi(center + half * y), order)
    deviation = chebyshev.chebval(grid, coefficients) - root_fermi(
        center + half * grid)
    cheb_errors.append(np.max(np.abs(deviation)))
branch = (mu - center + 1j * np.pi * kT) / half
w = branch + np.sqrt(branch**2 - 1)
rate_theory = abs(np.log(abs(w)))
rate_measured = np.log(cheb_errors[0] / cheb_errors[1]) / 60
assert abs(rate_measured / rate_theory - 1) < 0.15  # asymptotic rate, finite orders
noise = chi[:, :64]


def scaled(v):
    return (apply_inv(H @ v) - center * v) / half


previous = apply_inv_half(noise)
current = scaled(previous)
filtered = coefficients[0] * previous + coefficients[1] * current
for c in coefficients[2:]:
    previous, current = current, 2 * scaled(current) - previous
    filtered += c * current
difference = filtered - good[:, :64]
s_error = np.max(np.sqrt(np.sum(difference * (S @ difference), axis=0))
                 / np.linalg.norm(noise, axis=0))
assert s_error <= 1.01 * cheb_errors[1] + 1e-12
poly = chebyshev.chebval((E - center) / half, coefficients)
count_error = np.sum(poly**2 - occupation)
assert abs(count_error) <= N * (2.02 * cheb_errors[1] + 1e-12)

# ---------- report ----------
print(f"small pencil: dimension {n}, largest scaled mismatch {exact_gap:.1e}")
print(f"small pencil: charge error with correct grid density "
      f"{charge_shift_small:.2e} electrons")
print(f"ring: {N} points, spacing {dx} bohr, length {length} bohr")
print(f"wells: {n_atoms}, depth {depth} hartree, width {width} bohr")
print(f"projector radius {radius} bohr, displacement amplitude 0.4 bohr")
print(f"q (even, odd) {q_pair}, D (even, odd) {d_pair} hartree")
print(f"overlap eigenvalues: min {s_values[0]:.4f}, max {s_values[-1]:.4f}")
print(f"energies: min {E[0]:.4f}, max {E[-1]:.4f} hartree")
print(f"levels 8 and 9: {E[7]:.4f}, {E[8]:.4f} hartree")
print(f"electrons {electrons:.1f}, kT {kT} hartree, mu {mu:.5f} hartree")
print(f"sum of squared occupations {np.sum(occupation**2):.4f}")
print(f"random vectors {samples}")
for name, row in zip(("plain", "symmetric"), trace_stats):
    print(f"trace {name}: mean {row[0]:.4f} electrons")
    print(f"  Gaussian std measured {row[1]:.4f}, formula {row[2]:.4f} electrons")
    print(f"  random-sign std formula {row[3]:.4f} electrons")
for name, location in (("at first well", atoms[0]),
                       ("between first two wells", atoms[:2].mean())):
    i = np.argmin(np.abs(x - location))
    print(f"smooth density {name}, x = {x[i]:.1f} bohr, in 1/bohr:")
    print(f"  exact {exact[i]/dx:.5f}, with S^-1/2 {(good[i]**2).mean()/dx:.5f}")
    print(f"  naive {(naive[i]**2).mean()/dx:.5f}, "
          f"naive formula {naive_exact[i]/dx:.5f}")
print(f"PAW charge with S^-1/2 {charges[0].mean():.4f} electrons")
print(f"PAW charge naive {charges[1].mean():.4f}, "
      f"formula {naive_charge:.4f} electrons")
print(f"smooth charge exact {exact.sum():.4f}, "
      f"naive formula {naive_exact.sum():.4f} electrons")
print(f"first even projector occupancy: exact {occ_exact:.5f}, "
      f"with S^-1/2 {occ_samples[0]:.5f}")
print(f"  naive {occ_samples[1]:.5f}, naive formula {occ_naive:.5f}")
print("rms density error in 1/bohr, measured (formula):")
for M, a, b, c, d in rms_table:
    print(f"  M = {M}: S^-1/2 {a:.5f} ({b:.5f}), naive {c:.5f} ({d:.5f})")
print(f"rms naive density bias {np.sqrt(np.mean(bias**2))/dx:.5f} 1/bohr")
print(f"naive noise equals naive bias at M = {crossover:.1f} vectors")
print("summed density variance / summed squared density, one vector:")
print(f"  Gaussian orbital {orbital_variance(good_rows, 3).sum()/norm:.4f}, "
      f"one-sided {variance_side_gauss:.4f}")
print(f"  sign orbital measured {measured_good:.4f}, formula {variance_good:.4f}")
print(f"  sign one-sided measured {measured_side:.4f}, "
      f"formula {variance_side:.4f}")
print(f"negative one-sided sign values: {100*negative:.2f} percent")
print(f"Chebyshev uniform error: order 60 {cheb_errors[0]:.2e}, "
      f"order 120 {cheb_errors[1]:.2e}")
print(f"Chebyshev decay per order: measured {rate_measured:.4f}, "
      f"branch point {rate_theory:.4f}")
print(f"largest S-norm orbital error / noise norm {s_error:.2e} (order 120)")
print(f"electron-count truncation error {count_error:.2e} electrons (order 120)")
print("PASS")
```

It prints:

```
small pencil: dimension 7, largest scaled mismatch 4.4e-15
small pencil: charge error with correct grid density 3.79e-02 electrons
ring: 96 points, spacing 0.5 bohr, length 48.0 bohr
wells: 8, depth 1.0 hartree, width 1.2 bohr
projector radius 2.0 bohr, displacement amplitude 0.4 bohr
q (even, odd) (0.8, -0.3), D (even, odd) (0.2, -0.1) hartree
overlap eigenvalues: min 0.7000, max 1.8000
energies: min -0.2299, max 7.8337 hartree
levels 8 and 9: -0.1998, -0.0675 hartree
electrons 8.0, kT 0.05 hartree, mu -0.11157 hartree
sum of squared occupations 6.5113
random vectors 40000
trace plain: mean 7.9872 electrons
  Gaussian std measured 3.6204, formula 3.6413 electrons
  random-sign std formula 3.3358 electrons
trace symmetric: mean 7.9867 electrons
  Gaussian std measured 3.5884, formula 3.6087 electrons
  random-sign std formula 3.2984 electrons
smooth density at first well, x = 3.5 bohr, in 1/bohr:
  exact 0.21826, with S^-1/2 0.21671
  naive 0.37400, naive formula 0.37663
smooth density between first two wells, x = 6.0 bohr, in 1/bohr:
  exact 0.05641, with S^-1/2 0.05679
  naive 0.06918, naive formula 0.06880
PAW charge with S^-1/2 7.9867 electrons
PAW charge naive 12.9041, formula 12.9315 electrons
smooth charge exact 5.3549, naive formula 8.2495 electrons
first even projector occupancy: exact 0.43704, with S^-1/2 0.43388
  naive 0.74729, naive formula 0.75256
rms density error in 1/bohr, measured (formula):
  M = 20: S^-1/2 0.03996 (0.04027), naive 0.10190 (0.10259)
  M = 200: S^-1/2 0.01305 (0.01273), naive 0.08169 (0.08199)
  M = 2000: S^-1/2 0.00409 (0.00403), naive 0.07916 (0.07963)
rms naive density bias 0.07937 1/bohr
naive noise equals naive bias at M = 13.4 vectors
summed density variance / summed squared density, one vector:
  Gaussian orbital 2.0000, one-sided 7.7168
  sign orbital measured 1.7039, formula 1.7105
  sign one-sided measured 5.7102, formula 5.7168
negative one-sided sign values: 36.66 percent
Chebyshev uniform error: order 60 3.28e-04, order 120 1.67e-07
Chebyshev decay per order: measured 0.1264, branch point 0.1167
largest S-norm orbital error / noise norm 5.76e-08 (order 120)
electron-count truncation error 4.89e-07 electrons (order 120)
PASS
```
